# The quasineutral presheath of source-free cold ions with quadratic drag: a program that tests the result

```python
"""
Quasineutral presheath of cold ions without a source, drag deceleration u^2/L.
Result under test:  x/L = (M^-2 - 1)/2 + ln M
  x  distance upstream of the sonic edge     L  momentum-loss length
  M  ion speed u over c = sqrt(T/m)          T  electron temperature (energy)
Potential is zero at the edge; z = -x points towards the wall.
In scaled equations lengths are in L, speeds in c, potential chi in T/e,
density in its edge value, and eps = (edge Debye length)/L.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import lambertw


def distance(mach):
    """Derived profile x/L."""
    return (mach**-2 - 1) / 2 + np.log(mach)


def mach_at(xi):
    """Subsonic Mach number at x/L = xi, by root finding."""
    return brentq(lambda m: distance(m) - xi, 1e-3, 1.0, xtol=1e-14)


def transit(mach):
    """Derived time to reach the edge, in L/c."""
    return (mach**-3 - 1) / 3 - (1 / mach - 1)


def poisson_flow(eps, start, stop):
    """Ion momentum and Poisson equations, quasineutrality not imposed.

    The start lies on the smooth, nearly neutral solution, so that
    no ion-wave oscillation is launched.
    """
    slope = -start**2 / (1 - start**2)
    curvature = -2 * start**4 / (1 - start**2)**3
    chi = np.log(1 / start + eps**2 * curvature)

    def rhs(z, y):
        m, pot, grad = y
        return [(-grad - m * m) / m, grad, (np.exp(pot) - 1 / m) / eps**2]

    def reached(z, y):
        return y[0] - stop
    reached.terminal = True
    reached.direction = 1
    sol = solve_ivp(rhs, (0, distance(start) + 2), [start, chi, slope],
                    method="DOP853", rtol=1e-9, atol=1e-11,
                    events=reached, dense_output=True)
    assert sol.success and len(sol.t_events[0]) == 1
    return sol, sol.t_events[0][0]


# ---------- example inputs: model values for an argon plasma ----------
pressure_torr = 0.010
gas_K = 300.0
T_eV = 2.0
edge_density = 1e10 * 1e6          # m^-3
drag_sigma = 1e-14 * 1e-4          # m^2
ion_mass_u = 39.95
ionization_eV = 15.8
ionization_sigma = 3e-16 * 1e-4    # m^2, scale of the ionization cross section
electron_sigma = 3e-16 * 1e-4      # m^2, elastic electron-atom collisions

mass = ion_mass_u * sc.atomic_mass
gas_density = pressure_torr * sc.torr / (sc.k * gas_K)
L = 1 / (gas_density * drag_sigma)
c = np.sqrt(T_eV * sc.e / mass)
debye = np.sqrt(sc.epsilon_0 * T_eV / (sc.e * edge_density))
eps_example = debye / L
positions_mm = [0.3, 1.0, 3.0, 10.0]
machs = [mach_at(p * 1e-3 / L) for p in positions_mm]

# ---------- momentum balance in SI units, by finite differences ----------
worst_residual = 0.0
for p, m in zip(positions_mm, machs):
    x, h = p * 1e-3, 1e-4 * L
    u_up, u_down = c * mach_at((x + h) / L), c * mach_at((x - h) / L)
    u = c * m
    acceleration = u * (u_down - u_up) / (2 * h)
    # Boltzmann electrons with density proportional to 1/u
    field = T_eV * (np.log(1 / u_up) - np.log(1 / u_down)) / (2 * h)
    drag = u * u / L
    residual = abs(acceleration - sc.e * field / mass + drag) / drag
    worst_residual = max(worst_residual, residual)
    assert np.isclose(field, T_eV / L * m**2 / (1 - m**2), rtol=1e-4)
assert worst_residual < 1e-4

# ---------- profile against the flow with Poisson's equation ----------
_, travelled = poisson_flow(0.01, 0.3, 0.6)
predicted = distance(0.3) - distance(0.6)
# remaining difference is of order eps^2 = 1e-4
assert abs(travelled - predicted) < 5e-4

# ---------- explicit inverse, limits, transit time, drag work ----------
for xi in [0.1, 1.0, 4.0]:
    m = mach_at(xi)
    inverse = (-lambertw(-np.exp(-1 - 2 * xi), -1).real)**-0.5
    assert np.isclose(m, inverse, rtol=1e-9)
    time = quad(lambda s: 1 / mach_at(s), 0, xi, epsabs=1e-9)[0]
    assert np.isclose(time, transit(m), rtol=1e-6)
    work = quad(lambda s: mach_at(s)**2, 0, xi, epsabs=1e-9)[0]
    assert np.isclose(work, -np.log(m) - (1 - m * m) / 2, rtol=1e-6)
assert abs((1 - mach_at(1e-6)) / 1e-3 - 1) < 0.01
assert abs(mach_at(1e4) * np.sqrt(2e4) - 1) < 0.01

# ---------- thin layer at the edge: Y'' = Y^2 + s ----------
s0 = 30.0


def inner_zero(s, y):
    return y[0]


inner_zero.terminal = True
inner = solve_ivp(lambda s, y: [y[1], y[0]**2 + s], (-s0, 5),
                  [-np.sqrt(s0) - s0**-2 / 8, 0.5 / np.sqrt(s0) - s0**-3 / 4],
                  method="DOP853", rtol=1e-10, atol=1e-12, events=inner_zero)
inner_shift = inner.t_events[0][0]
layer_eps = np.array([0.004, 0.001])
shift_ratio = np.array([
    (poisson_flow(e, 0.5, 1.0)[1] - distance(0.5)) / e**0.8
    for e in layer_eps])
# the first correction is of relative order eps^(2/5); remove it
q = layer_eps**0.4
limit_shift = (shift_ratio[1] * q[0] - shift_ratio[0] * q[1]) / (q[0] - q[1])
assert abs(limit_shift / inner_shift - 1) < 0.04

# ---------- charge-exchange spread in a uniform field ----------
# free path s (in mean paths) has weight exp(-s); speed is sqrt(s); s = t^2
inverse_speed = quad(lambda t: 2 * np.exp(-t * t), 0, np.inf)[0]
mean_flux_speed = quad(lambda t: 2 * t * t * np.exp(-t * t), 0, np.inf)[0]
beta = inverse_speed * mean_flux_speed
assert np.isclose(beta, np.pi / 2, rtol=1e-8)
for m in [0.2, 0.5]:
    spread_x = quad(lambda v: (1 / v - beta * v) / (beta * v * v),
                    m, beta**-0.5)[0]
    assert np.isclose(spread_x, distance(np.sqrt(beta) * m), rtol=1e-7)

# ---------- sizes of neglected effects in the example ----------
full, full_edge = poisson_flow(eps_example, 0.3, 1.0)
full_origin = distance(0.3)
full_machs = [full.sol(full_origin - p * 1e-3 / L)[0] for p in positions_mm]
edge_shift = full_edge - full_origin
edge_field = -full.sol(full_edge)[2] * T_eV / L

electron_speed = np.sqrt(8 * T_eV * sc.e / (np.pi * sc.m_e))
# model cross section sigma0*(1 - I/E) above threshold, Maxwellian electrons
threshold = ionization_eV / T_eV
average = quad(lambda w: (w - threshold) * np.exp(-w),
               threshold, threshold + 40)[0]
assert np.isclose(average, np.exp(-threshold), rtol=1e-6)
ionization_rate = gas_density * ionization_sigma * electron_speed * average
source_share = [ionization_rate * transit(m) * L / c for m in machs]

nodes, weights = np.polynomial.legendre.leggauss(80)


def thermal_drag(r):
    """Mean of |g| g_z over r^2; g has drift r and unit thermal variance."""
    low, high = max(0.0, r - 8), r + 8
    g = (low + high) / 2 + (high - low) / 2 * nodes
    gw = (high - low) / 2 * weights
    G, C = np.meshgrid(g, nodes, indexing="ij")
    density = np.exp(-(G * G + r * r - 2 * G * r * C) / 2) / np.sqrt(2 * np.pi)
    return np.sum(gw[:, None] * weights * G**4 * C * density) / r**2


relative_thermal = np.sqrt(2 * sc.k * gas_K / mass)
# slow drift must give (4/3)*(mean thermal speed)*drift
assert np.isclose(thermal_drag(0.01) * 0.01,
                  4 / 3 * np.sqrt(8 / np.pi), rtol=1e-3)


def changed_distance(mach, factor):
    """x/L when the drag is multiplied by factor(M)."""
    return quad(lambda v: (1 / v - v) / (v * v * factor(v)), mach, 1)[0]


assert np.isclose(changed_distance(0.3, lambda v: 1.0), distance(0.3))
warm_x = [changed_distance(
    m, lambda v: thermal_drag(v * c / relative_thermal)) * L * 1e3
    for m in machs]
slope_x = [changed_distance(m, lambda v: v**-0.2) * L * 1e3 for m in machs]
m3 = machs[2]
field3 = T_eV / L * m3**2 / (1 - m3**2)
friction = (sc.m_e * gas_density * electron_sigma * electron_speed
            * m3 * c / sc.e) / field3

# ---------- printed numbers ----------
print("INPUTS (model values, argon)")
print(f"gas pressure = {pressure_torr:.3f} Torr")
print(f"gas temperature = {gas_K:.0f} K")
print(f"electron temperature = {T_eV:.1f} eV")
print(f"edge density = {edge_density*1e-6:.1e} cm^-3")
print(f"drag cross section = {drag_sigma*1e4:.1e} cm^2")
print(f"ion mass = {ion_mass_u:.2f} u")
print(f"ionization energy = {ionization_eV:.1f} eV")
print(f"ionization cross-section scale = {ionization_sigma*1e4:.1e} cm^2")
print(f"electron elastic cross section = {electron_sigma*1e4:.1e} cm^2")
print("SCALES")
print(f"gas density = {gas_density*1e-6:.3e} cm^-3")
print(f"momentum-loss length L = {L*1e3:.3f} mm")
print(f"sonic speed c = {c*1e-3:.3f} km/s")
print(f"ion energy at edge = {0.5*mass*c*c/sc.e:.3f} eV")
print(f"edge Debye length = {debye*1e3:.4f} mm")
print(f"eps = Debye length/L = {eps_example:.4f}")
print("PROFILE (x; x/L; M; density; potential; field)")
for p, m in zip(positions_mm, machs):
    E = T_eV / L * m**2 / (1 - m**2) / 100
    print(f"{p:.1f} mm; {p*1e-3/L:.4f}; {m:.4f}; "
          f"{edge_density*1e-6/m:.3e} cm^-3; "
          f"{-T_eV*np.log(m):.3f} V; {E:.3f} V/cm")
print("FROM x = 3 mm TO THE EDGE")
print(f"transit time = {transit(m3)*L/c*1e6:.3f} microseconds")
print(f"kinetic energy gained = {T_eV*(1-m3**2)/2:.3f} eV")
print(f"work done against drag = {T_eV*(-np.log(m3)-(1-m3**2)/2):.3f} eV")
print("TESTS")
print(f"worst momentum residual/drag = {worst_residual:.1e}")
print(f"M 0.3 to 0.6, with Poisson: {travelled:.5f} L")
print(f"M 0.3 to 0.6, formula: {predicted:.5f} L")
print(f"edge shift/(L eps^0.8), inner equation = {inner_shift:.4f}")
print(f"same, extrapolated from full flow = {limit_shift:.4f}")
print("NEGLECTED EFFECTS")
print(f"space charge: sonic point moves wallward {edge_shift*L*1e3:.3f} mm")
print(f"space charge: field at that point = {edge_field/100:.2f} V/cm")
print("x; M with Poisson; ionization share of edge flux")
for p, m, s in zip(positions_mm, full_machs, source_share):
    print(f"{p:.1f} mm; {m:.4f}; {100*s:.2f} %")
print("x; x for same M with thermal drag; with sigma ~ u^-0.2")
for p, w, s in zip(positions_mm, warm_x, slope_x):
    print(f"{p:.1f} mm; {w:.3f} mm; {s:.3f} mm")
print(f"gas/electron temperature = {sc.k*gas_K/(sc.e*T_eV):.4f}")
print(f"charge-exchange spread beta = {beta:.4f}")
print(f"singular mean speed if uniform-field beta held up to the edge (it does not) = {beta**-0.5:.4f} c")
print(f"electron friction/field force at 3 mm (order of magnitude) = {friction:.1e}")
print("PASS")
```

It prints:

```
INPUTS (model values, argon)
gas pressure = 0.010 Torr
gas temperature = 300 K
electron temperature = 2.0 eV
edge density = 1.0e+10 cm^-3
drag cross section = 1.0e-14 cm^2
ion mass = 39.95 u
ionization energy = 15.8 eV
ionization cross-section scale = 3.0e-16 cm^2
electron elastic cross section = 3.0e-16 cm^2
SCALES
gas density = 3.219e+14 cm^-3
momentum-loss length L = 3.107 mm
sonic speed c = 2.198 km/s
ion energy at edge = 1.000 eV
edge Debye length = 0.1051 mm
eps = Debye length/L = 0.0338
PROFILE (x; x/L; M; density; potential; field)
0.3 mm; 0.0966; 0.7546; 1.325e+10 cm^-3; 0.563 V; 8.511 V/cm
1.0 mm; 0.3219; 0.6203; 1.612e+10 cm^-3; 0.955 V; 4.026 V/cm
3.0 mm; 0.9656; 0.4758; 2.102e+10 cm^-3; 1.485 V; 1.884 V/cm
10.0 mm; 3.2188; 0.3209; 3.116e+10 cm^-3; 2.273 V; 0.739 V/cm
FROM x = 3 mm TO THE EDGE
transit time = 2.345 microseconds
kinetic energy gained = 0.774 eV
work done against drag = 0.712 eV
TESTS
worst momentum residual/drag = 1.0e-07
M 0.3 to 0.6, with Poisson: 3.47374 L
M 0.3 to 0.6, formula: 3.47352 L
edge shift/(L eps^0.8), inner equation = 0.7154
same, extrapolated from full flow = 0.7135
NEGLECTED EFFECTS
space charge: sonic point moves wallward 0.211 mm
space charge: field at that point = 25.03 V/cm
x; M with Poisson; ionization share of edge flux
0.3 mm; 0.7445; 0.06 %
1.0 mm; 0.6192; 0.22 %
3.0 mm; 0.4757; 0.79 %
10.0 mm; 0.3209; 3.66 %
x; x for same M with thermal drag; with sigma ~ u^-0.2
0.3 mm; 0.279 mm; 0.289 mm
1.0 mm; 0.909 mm; 0.936 mm
3.0 mm; 2.613 mm; 2.701 mm
10.0 mm; 7.875 mm; 8.468 mm
gas/electron temperature = 0.0129
charge-exchange spread beta = 1.5708
singular mean speed if uniform-field beta held up to the edge (it does not) = 0.7979 c
electron friction/field force at 3 mm (order of magnitude) = 2.9e-04
PASS
```
